The acoustic Debye temperature of fused silica from its sound speeds

**Problem**

Fused silica, the glassy form of SiO₂, contains n = 6.6×10²² atoms per cm³. Longitudinal sound travels through it at v_L = 5970 m/s and transverse sound at v_T = 3760 m/s. Treat the glass as an isotropic elastic continuum whose sound waves keep these speeds at every wavelength, up to a common cutoff frequency.

(a) Count the sound waves below a given frequency, and derive a formula for the Debye temperature θ in terms of n, v_L and v_T.

(b) Calculate θ for fused silica.

(c) Derive the heat capacity of the model at high and at low temperature. Use the result to decide whether the arithmetic mean of the speeds could replace the average found in (a), and what changes if SiO₂ units are counted instead of atoms.

(d) Find how errors in v_L, v_T and n affect θ.

(e) Compare the model with real silica near 300 K and at low temperature. For what purposes can θ be used?

**Solution**

**(a) Counting the waves**

Take a cube of side L and volume V = L³, and require each wave to repeat itself after a distance L along each axis. This periodic condition is a convenience: for a large sample the number of waves per volume does not depend on what happens at the surface. A plane wave exp(i k·r) meets the condition when

k = (2π/L)(m₁, m₂, m₃), with m₁, m₂, m₃ whole numbers.

The allowed wavevectors form a cubic lattice of points, each occupying a volume (2π/L)³ = 8π³/V. The number of points inside a sphere of radius k is the volume of the sphere divided by the volume per point:

(4πk³/3) / (8π³/V) = V k³/(6π²).

This smooth count is good when the sphere holds many points. For a sample of ordinary size, this is the case at the frequencies that matter for the heat capacity at the temperatures considered here.

In a branch of speed v, frequency and wavevector are related by ω = vk. Replacing k by ω/v, the number of waves per volume with angular frequency below ω is

ω³/(6π²v³).

An isotropic solid carries three waves for each wavevector. In one the material moves along k, with speed v_L. In the other two it moves at right angles to k, with speed v_T. The total number per volume is therefore

G(ω) = (ω³/6π²)(1/v_L³ + 2/v_T³).

It is useful to define one speed v_D that gives the same total when all three branches share it. Three equal branches would give (ω³/6π²)(3/v_D³), so

3/v_D³ = 1/v_L³ + 2/v_T³,

G(ω) = ω³/(2π²v_D³).

The average is thus one of inverse cubes, because the number of waves below a fixed frequency varies as 1/v³. If v_L and v_T were equal, v_D would be equal to both.

A continuum has no highest frequency, but a solid made of atoms has a finite number of vibrations. Each atom has three coordinates, so N atoms vibrating harmonically have 3N independent modes, apart from a handful of rigid motions that do not matter for large N. The Debye model keeps the 3n lowest sound waves per volume and discards the rest. The cutoff ω_D follows from G(ω_D) = 3n:

ω_D³/(2π²v_D³) = 3n

ω_D³ = 6π²n v_D³

ω_D = v_D k_D, with k_D = (6π²n)^(1/3).

The Debye temperature is the cutoff quantum ħω_D expressed as a temperature:

θ = ħω_D/k_B = (ħ/k_B) v_D (6π²n)^(1/3).

Here n counts all atoms, silicon and oxygen alike. No phase change occurs at θ. It marks the scale above which even the fastest vibration of the model is thermally excited.

**(b) The number**

The inverse cubes of the speeds are

1/v_L³ = 1/(5970 m/s)³ = 4.6998×10⁻¹² s³/m³

2/v_T³ = 2/(3760 m/s)³ = 3.7624×10⁻¹¹ s³/m³.

Their sum is 4.2324×10⁻¹¹ s³/m³, and the mean speed is

v_D = (3/4.2324×10⁻¹¹)^(1/3) m/s = 4138.5 m/s.

This lies much closer to the transverse speed than to the longitudinal one. There are two transverse branches, and each is slower, so each has more waves below a given frequency.

The density must be in m⁻³ to match the speeds. Since 1 cm⁻³ = 10⁶ m⁻³, n = 6.6×10²⁸ m⁻³, and

6π²n = 3.9084×10³⁰ m⁻³

k_D = (3.9084×10³⁰)^(1/3) m⁻¹ = 1.5752×10¹⁰ m⁻¹.

The cutoff frequency is

ω_D = 4138.5 × 1.5752×10¹⁰ rad/s = 6.519×10¹³ rad/s.

With ħ/k_B = 7.638×10⁻¹² K s,

θ = 7.638×10⁻¹² × 6.519×10¹³ K = 498 K.

The cutoff quantum is 42.9 meV, or 346 cm⁻¹ in the unit of infrared spectroscopy. If the data are correct to the last digit given, their rounding leaves θ uncertain by about 2 K. The third figure is kept below so that small changes can be followed.

**(c) What θ says about the heat capacity**

A mode of frequency ω at temperature T has the thermal energy ħω/(eˣ − 1), where x = ħω/(k_B T). The zero-point energy does not depend on T and drops out of the heat capacity. Since dx/dT = −x/T, differentiation gives the heat capacity of one mode:

c(x) = ħω · eˣ/(eˣ − 1)² · x/T = k_B x² eˣ/(eˣ − 1)².

The number of modes per volume and per unit of ω is the derivative of G:

g(ω) = 3ω²/(2π²v_D³).

The cutoff condition gives 2π²v_D³ = ω_D³/(3n), so

g(ω) = 9nω²/ω_D³.

Multiply by c(x), integrate from 0 to ω_D, and put ω = (k_B T/ħ)x. The factor ω²dω supplies (k_B T/ħ)³x²dx, and k_B T/(ħω_D) = T/θ. The heat capacity per volume is

C = 9nk_B (T/θ)³ ∫₀^(θ/T) x⁴eˣ/(eˣ − 1)² dx.

At high temperature x is small throughout the range. Then eˣ − 1 ≈ x and the integrand is close to x². The integral is (θ/T)³/3, and

C → 3nk_B.

Each of the 3n modes contributes k_B, and θ has dropped out.

At low temperature the upper limit θ/T is large and may be replaced by infinity, since the integrand falls off as x⁴e⁻ˣ. Because eˣ/(eˣ − 1)² is minus the derivative of 1/(eˣ − 1), integration by parts gives

∫₀^∞ x⁴eˣ/(eˣ − 1)² dx = 4 ∫₀^∞ x³/(eˣ − 1) dx.

The boundary term −x⁴/(eˣ − 1) vanishes at both ends. Next expand 1/(eˣ − 1) = e⁻ˣ + e⁻²ˣ + e⁻³ˣ + … and use ∫₀^∞ x³e^(−mx) dx = 6/m⁴:

4 × 6 × (1 + 1/2⁴ + 1/3⁴ + …) = 24 × π⁴/90 = 4π⁴/15.

The low-temperature law is therefore

C = (12π⁴/5) nk_B (T/θ)³, for T much smaller than θ.

To see what this law depends on, cube the formula for θ and divide n by it:

n/θ³ = k_B³/(6π²ħ³v_D³).

The density has cancelled. Substitution gives

C = 2π²k_B⁴T³/(5ħ³v_D³).

At low temperature only long waves are excited, and they do not reveal how many atoms the solid contains. For example, the integrand is large near x = 4. At 5 K a transverse wave with x = 4 has k = 4k_B T/(ħv_T) ≈ 7.0×10⁸ m⁻¹ and a wavelength of about 9 nm, which spans many atoms.

This result answers both questions.

First, the arithmetic mean cannot replace v_D. It is (5970 + 2×3760)/3 = 4496.7 m/s and would give 541 K, about 9 % above the correct value for this model. Since C varies as 1/θ³, the low-temperature heat capacity would be (498/541)³ = 0.78 of its correct value, an error of 22 %.

Second, counting SiO₂ units replaces n by n/3. This divides θ by 3^(1/3) = 1.442 and gives 345 K. The low-temperature law is unchanged, provided that n/3 is also used as the density in it. The high-temperature limit, however, becomes nk_B instead of 3nk_B, because two thirds of the modes have been left out. A Debye temperature therefore has to be quoted with its counting convention. The value 498 K belongs to the count of all atoms.

The common cutoff frequency is also a convention. One could instead give each branch its own n modes per volume. All branches would then end at the same wavevector k_D but at different frequencies, with the temperatures

θ_L = ħv_L k_D/k_B = 718 K

θ_T = ħv_T k_D/k_B = 452 K.

These agree with the single θ in the sense of the inverse-cube average,

(1/3)(1/θ_L³ + 2/θ_T³) = 1/θ³,

which follows from the definition of v_D after division by (ħk_D/k_B)³. The two conventions share the same low-temperature law and the same high-temperature limit, but differ in between.

**(d) Sensitivity to the data**

Write S = 1/v_L³ + 2/v_T³, so that v_D = (3/S)^(1/3). Taking the logarithm of θ,

ln θ = constant − (1/3) ln S + (1/3) ln n.

A small change of the speeds changes S by

dS = −(3/v_L³)(dv_L/v_L) − (6/v_T³)(dv_T/v_T).

Dividing by S and multiplying by −1/3 gives

dθ/θ = w_L dv_L/v_L + w_T dv_T/v_T + (1/3) dn/n,

w_L = (1/v_L³)/S = 0.111, w_T = (2/v_T³)/S = 0.889.

An increase of 1 % in v_T alone raises θ by 0.889 % of 498 K, or 4.4 K. The same relative increase in v_L alone raises it by about 0.5 K, and in n alone by 1.7 K. For equal relative errors, the transverse speed matters most. The two weights add up to one, because scaling both speeds together scales θ by the same factor. A common change of 1 % moves θ by 5.0 K.

A limiting case shows how little an increase of the longitudinal speed can matter. Let v_L grow without bound at fixed v_T and n, as in an incompressible solid. The term 1/v_L³ disappears and S falls to 0.889 of its value. Since θ varies as S^(−1/3), it rises by a factor (1/0.889)^(1/3) = 1.04, to about 518 K. Even an infinite longitudinal speed changes the answer by just 4 %.

**(e) Comparison with real silica**

The given data are typical of dense fused silica. A rough mass density of 2.2 g/cm³ and a molar mass of 60.08 g/mol, with three atoms per SiO₂ unit, give

n = 3 × 2.2 × 6.022×10²³/60.08 cm⁻³ = 6.62×10²² cm⁻³,

in agreement with the stated value. A porous deposited oxide can have lower density and lower speeds, and its own data should then be used. Real silica does break the assumption that all its vibrations are sound waves below one cutoff, as the heat capacity near room temperature shows.

One gram of SiO₂ contains 3N_A/M atoms, where N_A is Avogadro's number and M the molar mass. Each atom contributes 3k_B in the classical limit. With R = N_A k_B, the classical specific heat is

9R/M = 9 × 8.314/60.08 J/(g K) = 1.245 J/(g K).

At 300 K, θ/T = 1.66. The Debye integral can be estimated by expanding c(x) for small x. Dividing numerator and denominator by eˣ gives

c(x)/k_B = (x/2)²/sinh²(x/2) = 1 − x²/12 + x⁴/240 − …

In the Debye model the modes are distributed in proportion to x² between 0 and θ/T. The averages of x² and x⁴ are then (3/5)(θ/T)² and (3/7)(θ/T)⁴, so

C/(3nk_B) ≈ 1 − (θ/T)²/20 + (θ/T)⁴/560 = 1 − 0.138 + 0.014 = 0.876.

Numerical integration of the full expression gives 0.875. The model therefore predicts

0.875 × 1.245 J/(g K) = 1.09 J/(g K).

The specific heat of real silica near 300 K is roughly 0.7 J/(g K), so the model is too high by about half of the real value. To reproduce 0.7 J/(g K) with a Debye formula at this temperature, θ must be raised to about 1100 K, found by solving the Debye integral numerically for θ. That is about twice the acoustic value. The figure is sensitive to the specific heat assumed: 0.74 J/(g K) would give about 1025 K.

The cause can be found from the function c(x), which decreases steadily as x grows. The highest mode of the model has x = 1.66 at 300 K and contributes 0.80 k_B. Every other mode in the model contributes more, so the average cannot fall below 0.80 k_B. Real silica, however, reaches about 0.7/1.245 = 0.56 k_B per mode. Within the harmonic picture, many of its vibrations must therefore lie above the acoustic cutoff.

Such vibrations are known. Neighbouring silicon and oxygen atoms stretch their stiff bond at roughly 1100 cm⁻¹, which corresponds to hcν̃/k_B = 1583 K, with ν̃ the wavenumber. At 300 K this gives x = 5.3 and a contribution of only 0.14 k_B. The speed of sound does not determine the frequencies of these modes. In a long sound wave neighbouring atoms move almost together, whereas in a stretching vibration they move against each other.

The continuum also fails for the short waves that the model keeps. With a common cutoff frequency, the transverse waves reach down to a wavelength of 2πv_T/ω_D = 0.36 nm. At k_D the wavelength is 2π/k_D = 0.40 nm, while a Si–O bond is roughly 0.16 nm long. Waves this short feel the individual atoms, and their frequency no longer rises in proportion to k. A simple illustration is the curve

ω = (2/π) v_D k_D sin(πk/(2k_D)).

For small k the sine is close to its argument and ω ≈ v_D k, so the mean speed of long waves is kept. At k = k_D the sine is one and the frequency is 2/π of the linear value, which corresponds to 317 K instead of 498 K. This curve is borrowed from a simple chain of atoms and is not a calculation for silica. It shows that short waves can have frequencies well below the linear values even though the long waves, and the θ defined by them, are unchanged.

At low enough temperature both of these difficulties become small, but a glass brings another. Per gram, the Debye law of part (c) has the coefficient

C/T³ = (12π⁴/5)(3R/M)/θ³ = 0.786 µJ/(g K⁴).

Silica glass has additional low-energy excitations that are not plane sound waves. One part of their heat capacity is approximately proportional to T, with a coefficient of roughly 1 µJ/(g K²). It equals the Debye part when 1×T = 0.786×T³, that is at

T = (1/0.786)^(1/2) K ≈ 1 K,

and exceeds it below that temperature. Near 10 K the total C/T³ of the glass is roughly 4 µJ/(g K⁴), about five times the Debye value. This second excess is not by itself a mark of the glassy state. A transverse branch that flattens at low frequency also raises C/T³ at such temperatures, and crystalline forms of SiO₂ show a peak in C/T³ as well. The sine curve above bends too late to account for it, since it raises C/T³ at 10 K by only about 2.5 %. A Debye temperature extracted from the total heat capacity at either temperature would therefore come out too low. The sound speeds give the contribution of the long sound waves separately.

The speeds themselves also depend somewhat on temperature. If both differ by 1 % at the temperature of use, part (d) gives a shift of 5 K, which is minor beside the effects above.

Together with the density n, the value θ ≈ 498 K is thus suited to describing long sound waves in silica: their number at a given frequency and their share of the low-temperature heat capacity. It should not be used to calculate how an oxide layer heats up near room temperature. For a given small energy per gram and no loss of heat, the temperature rise is inversely proportional to the specific heat. The model would predict only about 0.7/1.09, or roughly two thirds, of the real rise, which errs on the unsafe side in an estimate of heating by a pulse too short for heat to escape. For that purpose the measured specific heat should be used. Under steady heating the layer passes heat to its surroundings, and its final temperature depends on the heating power, the dimensions of the layer, the thermal conductivity and the thermal contacts, but not on the specific heat.
